# Electronic ferroelectricity from coexisting site-centred and bond-centred charge order: a numerical check

```python
"""
Result under test: on a chain with one spinless carrier per two sites,
alternating site order and alternating bond order together remove every
inversion centre and displace each carrier from its low-energy site by
    u = 2 a t d < 1 / (E (E + D)) >,   D > 0,
    E^2 = 4 t^2 cos^2(k) + 4 d^2 sin^2(k) + D^2.
An inversion-symmetric electronic model can choose this state by itself.
Symbols: t hopping, D site field, d bond field, a site spacing, k wave number
times a, < > average over k, Gs and Gb couplings of site and bond order.
Site energy: -D(-1)^n.  Hopping from n to n+1: -(t + d(-1)^n).
Energies are in eV, lengths in nm; time in the evolution test is in hbar/eV.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve, minimize
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh

# Rough inputs in the regime of stacked molecular charge-transfer salts.
t = 0.20
a = 0.36
area = 0.90
Gs = 0.30
Gb = 0.126
t_perp = 0.010
U_rough = 1.0
ion_shift = 0.001
kB = const.k / const.e


def k_grid(n):
    return (np.arange(n) + 0.5) * np.pi / n - np.pi / 2


def band(D, d, k, hop=t, perp=0.0, p=0.0):
    kinetic = 2 * hop * np.cos(k) + 2 * perp * np.cos(p)
    return np.sqrt(kinetic**2 + 4 * d**2 * np.sin(k)**2 + D**2)


def displacement(hop, D, d, n=4000):
    """Carrier displacement in units of a, for D > 0."""
    E = band(D, d, k_grid(n), hop)
    return 2 * hop * d * np.mean(1 / (E * (E + D)))


def electron_energy(D, d, k, kT=0.0, perp=0.0, p=0.0):
    E = band(D, d, k, t, perp, p)
    value = -np.mean(E) / 2
    if kT > 0:
        value -= kT * np.mean(np.log1p(np.exp(-E / kT)))
    return value


def total_energy(D, d, gb=Gb, k=k_grid(200), **kw):
    return electron_energy(D, d, k, **kw) + D**2 / (4 * Gs) + d**2 / (4 * gb)


def lowest(start=(0.12, 0.06), **kw):
    return minimize(lambda z: total_energy(z[0], z[1], **kw), start,
                    method="Nelder-Mead",
                    options=dict(xatol=1e-8, fatol=1e-15, maxiter=600))


def ring(site, bond):
    n = len(site)
    H = np.diag(np.array(site, float))
    for i in range(n):
        j = (i + 1) % n
        H[i, j] -= bond[i]
        H[j, i] -= bond[i]
    return H


def ordered_ring(n, hop, D, d):
    sign = (-1.0)**np.arange(n)
    return ring(-D * sign, hop + d * sign)


# --- Inversion centres, found by trying every reflection of a 12-site ring.
def count_reflections(H):
    n = len(H)
    count = 0
    for c in range(n):
        image = (c - np.arange(n)) % n
        count += np.allclose(H[np.ix_(image, image)], H)
    return count


n_none = count_reflections(ordered_ring(12, 1.0, 0.0, 0.0))
n_site = count_reflections(ordered_ring(12, 1.0, 0.4, 0.0))
n_bond = count_reflections(ordered_ring(12, 1.0, 0.0, 0.3))
n_both = count_reflections(ordered_ring(12, 1.0, 0.4, 0.3))
period_four = 1 + 0.3 * np.tile([1, 1, -1, -1], 3)
n_shared = count_reflections(ring(0.4 * (-1.0)**np.arange(12), period_four))
assert n_none == 12 and n_site == 6 and n_bond == 6
assert n_both == 0 and n_shared > 0


# --- Displacement against the projected position operator of an open chain.
def open_chain_centre(hop, D, d, n=160):
    H = ordered_ring(n, hop, D, d)
    H[0, -1] = H[-1, 0] = 0.0
    w, v = np.linalg.eigh(H)
    occ = v[:, w < 0]
    centres = np.linalg.eigvalsh(occ.T @ (np.arange(n)[:, None] * occ))
    return centres[np.argmin(abs(centres - n // 2))] - n // 2


centre_error = 0.0
for D, d in [(0.8, 0.3), (0.5, -0.4), (0.4, 0.25), (0.6, 0.0)]:
    err = abs(open_chain_centre(1.0, D, d) - displacement(1.0, D, d))
    centre_error = max(centre_error, err)
assert centre_error < 1e-7

# Weak order: only the angle in the plane of the two fields matters.
for angle in (0.3, 0.8, 1.3):
    D, d = 0.02 * np.cos(angle), 0.01 * np.sin(angle)
    assert abs(displacement(1.0, D, d) - angle / np.pi) < 5e-3
# Removal of the site field leaves the carrier at the bond middle.
assert abs(displacement(1.0, 1e-6, 0.3) - 0.5) < 1e-4

# --- Spontaneous order by direct minimization from all four quadrants.
best = lowest()
D0, d0 = np.abs(best.x)
e0 = best.fun
for sD, sd in [(1, -1), (-1, 1), (-1, -1)]:
    other = lowest((0.16 * sD, 0.04 * sd))
    assert np.allclose(np.abs(other.x), [D0, d0], atol=2e-5)
    assert abs(other.fun - e0) < 1e-10

k = k_grid(400)


def inverse_averages(X, Y):
    E = np.sqrt(4 * t**2 * np.cos(k)**2 + X + Y * np.sin(k)**2)
    return np.mean(1 / E), np.mean(np.sin(k)**2 / E)


X_site = brentq(lambda x: inverse_averages(x, 0)[0] - 1 / Gs, 1e-6, 1)
Y_edge = brentq(lambda y: inverse_averages(0, y)[0] - 1 / Gs, 1e-6, 1)
Y_bond = brentq(lambda y: inverse_averages(0, y)[1] - 1 / (4 * Gb), 1e-6, 1)
Gb_low = 1 / (4 * inverse_averages(X_site, 0)[1])
Gb_high = 1 / (4 * inverse_averages(0, Y_edge)[1])
root = fsolve(lambda z: np.array(inverse_averages(*z))
              - np.array([1 / Gs, 1 / (4 * Gb)]),
              [X_site / 2, Y_edge / 2], xtol=1e-12)
assert np.allclose([np.sqrt(root[0]), np.sqrt(root[1]) / 2], [D0, d0],
                   atol=2e-5)
assert Gb_low < Gb < Gb_high
# Outside the window one of the two orders must vanish.
below = np.abs(lowest(gb=0.97 * Gb_low).x)
above = np.abs(lowest(gb=1.03 * Gb_high).x)
assert below[0] > 0.05 and below[1] < 1e-3
assert above[0] < 1e-3 and above[1] > 0.03

# Self-consistency in real space.
w, v = np.linalg.eigh(ordered_ring(200, t, D0, d0))
occ = v[:, :100]
C = occ @ occ.T
s_order = (C[0, 0] - C[1, 1]) / 2
b_order = C[0, 1] - C[1, 2]
assert abs(2 * Gs * s_order - D0) < 2e-5
assert abs(2 * Gb * b_order - d0) < 2e-5
gap = w[100] - w[99]
assert abs(gap - 2 * np.sqrt(D0**2 + 4 * d0**2)) < 1e-8


# --- Charge transported when one order is slowly reversed.
def transported(D_path, d_path, duration=400.0, steps=4000):
    q = k_grid(80)
    dt = duration / steps

    def h_vector(time):
        x = time / duration
        f = np.cos(np.pi * (x - np.sin(2 * np.pi * x) / (2 * np.pi)))
        D, d = D_path(f), d_path(f)
        return -2 * t * np.cos(q), 2 * d * np.sin(q), -D, d

    hx, hy, hz, _ = h_vector(0.0)
    E = np.sqrt(hx**2 + hy**2 + hz**2)
    up = np.sqrt((1 - hz / E) / 2).astype(complex)
    down = -(hx + 1j * hy) / E / (2 * up)
    moved = 0.0
    for step in range(steps + 1):
        d = h_vector(step * dt)[3]
        coherence = np.conj(up) * down
        speed = np.mean(2 * t * np.sin(q) * 2 * coherence.real
                        + 2 * d * np.cos(q) * 2 * coherence.imag)
        moved += speed * dt * (0.5 if step in (0, steps) else 1.0)
        if step < steps:
            hx, hy, hz, _ = h_vector((step + 0.5) * dt)
            E = np.sqrt(hx**2 + hy**2 + hz**2)
            co, si = np.cos(E * dt), np.sin(E * dt) / E
            new_up = co * up - 1j * si * (hz * up + (hx - 1j * hy) * down)
            down = co * down - 1j * si * ((hx + 1j * hy) * up - hz * down)
            up = new_up
    return moved


u = displacement(t, D0, d0)
move_bond = transported(lambda f: D0, lambda f: d0 * f)
move_site = transported(lambda f: D0 * f, lambda f: d0)
assert abs(move_bond + 2 * u) < 3e-3
assert abs(move_site - (1 - 2 * u)) < 3e-3


# --- Full interacting rings against the variational energy.
def exact_energy(n):
    # An odd carrier number makes the hop across the ring closure sign-free.
    states = [sum(1 << i for i in c) for c in combinations(range(n), n // 2)]
    index = {s: i for i, s in enumerate(states)}
    rows, cols, signs = [], [], []
    for s in states:
        for i in range(n):
            j = (i + 1) % n
            if (s >> i & 1) != (s >> j & 1):
                rows.append(index[s ^ (1 << i) ^ (1 << j)])
                cols.append(index[s])
                signs.append((-1.0)**i)
    shape = (len(states), len(states))
    K = coo_matrix((np.ones(len(rows)), (rows, cols)), shape=shape).tocsr()
    B = coo_matrix((signs, (rows, cols)), shape=shape).tocsr()
    S = np.array([sum((-1)**i * (s >> i & 1) for i in range(n))
                  for s in states], float)
    H = -t * K - Gs / n * diags(S**2) - Gb / n * (B @ B)
    start = np.random.default_rng(1).normal(size=len(states))
    value = eigsh(H, k=1, which="SA", v0=start, return_eigenvectors=False)
    return value[0] / n


sizes = (6, 10, 14)
exact = [exact_energy(n) for n in sizes]
variational = [lowest(k=2 * np.pi * np.arange(n) / n).fun for n in sizes]
excess = np.array(variational) - np.array(exact)
assert np.all(excess > 0) and excess[0] > excess[1] > excess[2]

# --- Thermal and interchain energy formula against a full 12 by 12 lattice.
n = 12
alternate = np.diag((-1.0)**np.arange(n))
one = np.eye(n)
lattice = (np.kron(one, ordered_ring(n, t, 0, 0))
           + np.kron(alternate, ordered_ring(n, 0, D0, d0))
           + np.kron(ordered_ring(n, t_perp, 0, 0), one))
levels = np.linalg.eigvalsh(lattice)
direct = -0.05 * np.sum(np.logaddexp(0, -levels / 0.05)) / n**2
kk, pp = np.meshgrid(*(2 * [2 * np.pi * np.arange(n) / n]))
assert abs(direct - electron_energy(D0, d0, kk, kT=0.05, perp=t_perp,
                                    p=pp)) < 1e-10

# --- Worked example.
to_uC = const.e * 1e18 * 100        # e/nm^2 to uC/cm^2
P_bond = u / (2 * area) * to_uC
P_site = (0.5 - u) / (2 * area) * to_uC
barrier_bond = 2 * (total_energy(np.sqrt(X_site), 0) - e0)
barrier_site = 2 * (total_energy(0, np.sqrt(Y_bond) / 2) - e0)
assert barrier_bond > 0 and barrier_site > 0
field_bond = barrier_bond / (u * a) * 10          # V/nm to MV/cm
field_site = barrier_site / ((0.5 - u) * a) * 10
field_tunnel = np.pi * (gap / 2)**2 / (2 * t * a) * 10
field_depol = P_bond * 1e-2 / const.epsilon_0 * 1e-8
cold = np.abs(lowest(kT=kB * 100).x)
warm = np.abs(lowest(kT=kB * 300).x)
kk, pp = np.meshgrid(k_grid(200), 2 * np.pi * (np.arange(16) + 0.5) / 16)
coupled = np.abs(lowest(k=kk, perp=t_perp, p=pp).x)
pair = C[0, 0] * C[1, 1] - (C[0, 1]**2 + C[1, 2]**2) / 2
spin_scale = 4 * t**2 / U_rough * pair
P_ion = 0.5 * ion_shift / (a * area) * to_uC

print(f"reflections of 12-site ring, no order: {n_none}")
print(f"reflections, site order only: {n_site}")
print(f"reflections, bond order only: {n_bond}")
print(f"reflections, both period-two orders: {n_both}")
print(f"reflections, site order + period-four bonds: {n_shared}")
print(f"largest open-chain centre error: {centre_error:.1e} a")
print(f"hopping t: {t:.3f} eV")
print(f"site spacing a: {a:.3f} nm")
print(f"area per chain A: {area:.2f} nm^2")
print(f"site coupling Gs: {Gs:.4f} eV")
print(f"bond coupling Gb: {Gb:.4f} eV")
print(f"coexistence window of Gb, lower edge: {Gb_low:.4f} eV")
print(f"coexistence window of Gb, upper edge: {Gb_high:.4f} eV")
print(f"site field D: {D0:.4f} eV")
print(f"bond field d: {d0:.4f} eV")
print(f"occupation of rich site: {C[0, 0]:.4f}")
print(f"occupation of poor site: {C[1, 1]:.4f}")
print(f"amplitude on strong bond: {C[0, 1]:.4f}")
print(f"amplitude on weak bond: {C[1, 2]:.4f}")
print(f"band gap: {gap:.4f} eV")
print(f"displacement u/a: {u:.4f}")
print(f"weak-order estimate of u/a: {np.arctan(2*d0/D0)/np.pi:.4f}")
print(f"displacement u: {u*a:.4f} nm")
print(f"carrier shift on reversing d, evolution: {move_bond:.4f} a")
print(f"carrier shift on reversing d, formula: {-2*u:.4f} a")
print(f"carrier shift on reversing D, evolution: {move_site:.4f} a")
print(f"carrier shift on reversing D, formula: {1-2*u:.4f} a")
print(f"polarization, d-reversal branch: {P_bond:.3f} uC/cm2")
print(f"polarization, D-reversal branch: {P_site:.3f} uC/cm2")
print(f"barrier per carrier, d reversal: {barrier_bond*1e3:.4f} meV")
print(f"barrier per carrier, D reversal: {barrier_site*1e3:.4f} meV")
print(f"levelling field, d reversal: {field_bond:.4f} MV/cm")
print(f"levelling field, D reversal: {field_site:.4f} MV/cm")
for n, ex, va in zip(sizes, exact, variational):
    print(f"{n}-site energy/site exact, variational: {ex:.5f}, {va:.5f} eV")
print(f"fields D, d at 100 K: {cold[0]:.4f}, {cold[1]:.4f} eV")
print(f"fields D, d at 300 K: {warm[0]:.4f}, {warm[1]:.4f} eV")
print(f"interchain hopping (rough): {t_perp:.3f} eV")
print(f"fields D, d with it: {coupled[0]:.4f}, {coupled[1]:.4f} eV")
print(f"on-site repulsion (rough): {U_rough:.1f} eV")
print(f"neighbour pair probability: {pair:.4f}")
print(f"spin-exchange energy scale: {spin_scale*1e3:.2f} meV")
print(f"assumed rigid ionic shift (rough): {ion_shift:.4f} nm")
print(f"ionic polarization from it: {P_ion:.4f} uC/cm2")
print(f"interband tunnelling field scale: {field_tunnel:.2f} MV/cm")
print(f"open-circuit field P/eps0, d branch: {field_depol:.2f} MV/cm")
print("all tests passed")
```

Running it gives:

```
reflections of 12-site ring, no order: 12
reflections, site order only: 6
reflections, bond order only: 6
reflections, both period-two orders: 0
reflections, site order + period-four bonds: 3
largest open-chain centre error: 1.6e-13 a
hopping t: 0.200 eV
site spacing a: 0.360 nm
area per chain A: 0.90 nm^2
site coupling Gs: 0.3000 eV
bond coupling Gb: 0.1260 eV
coexistence window of Gb, lower edge: 0.1242 eV
coexistence window of Gb, upper edge: 0.1301 eV
site field D: 0.1518 eV
bond field d: 0.0612 eV
occupation of rich site: 0.7530
occupation of poor site: 0.2470
amplitude on strong bond: 0.3912
amplitude on weak bond: 0.1485
band gap: 0.3899 eV
displacement u/a: 0.1865
weak-order estimate of u/a: 0.2159
displacement u: 0.0671 nm
carrier shift on reversing d, evolution: -0.3730 a
carrier shift on reversing d, formula: -0.3730 a
carrier shift on reversing D, evolution: 0.6269 a
carrier shift on reversing D, formula: 0.6270 a
polarization, d-reversal branch: 1.660 uC/cm2
polarization, D-reversal branch: 2.790 uC/cm2
barrier per carrier, d reversal: 0.1088 meV
barrier per carrier, D reversal: 0.4098 meV
levelling field, d reversal: 0.0162 MV/cm
levelling field, D reversal: 0.0363 MV/cm
6-site energy/site exact, variational: -0.19307, -0.13585 eV
10-site energy/site exact, variational: -0.16935, -0.13463 eV
14-site energy/site exact, variational: -0.15938, -0.13457 eV
fields D, d at 100 K: 0.1518, 0.0612 eV
fields D, d at 300 K: 0.1519, 0.0610 eV
interchain hopping (rough): 0.010 eV
fields D, d with it: 0.1533, 0.0600 eV
on-site repulsion (rough): 1.0 eV
neighbour pair probability: 0.0984
spin-exchange energy scale: 15.75 meV
assumed rigid ionic shift (rough): 0.0010 nm
ionic polarization from it: 0.0247 uC/cm2
interband tunnelling field scale: 8.29 MV/cm
open-circuit field P/eps0, d branch: 18.75 MV/cm
all tests passed
```
